# Why a symmetric line grating reflects no zero-order cross-polarised light: test program

```python
"""
Result under test: a line grating with a mirror plane normal to x has no
zero-order cross-polarised reflection when light is incident in the yz plane.
Lines run along y, the period is along x, and z points into the sample.
J = [[r_ss, r_sp], [r_ps, r_pp]]; the first index is the outgoing polarisation.
Azimuth is measured from the lines. Lengths are in nm, angles in degrees.
The solver expands the full vector fields in Fourier orders, without imposing
the mirror symmetry. Time factor exp(-i omega t); H is scaled by the vacuum
impedance; wavevectors are in units of the vacuum wavenumber.
"""
import numpy as np

WAVELENGTH = 633.0
PITCH = 600.0
THETA = 45.0
ORDERS = 15
MIRROR_X = 70.0
N_RESIST, N_OXIDE, N_SILICON = 1.60, 1.46, 3.90 + 0.02j
EPS_RESIST, EPS_OXIDE, EPS_SILICON = N_RESIST**2, N_OXIDE**2, N_SILICON**2
RESIST_TOP, RESIST_FOOT, SPACER, DEPTH = 120.0, 30.0, 100.0, 100.0
RESIST_WIDTH, SILICON_WIDTH = 280.0, 300.0


def decaying_root(square):
    root = np.sqrt(np.asarray(square, dtype=complex))
    return np.where(root.imag < 0, -root, root)


def reflect(layers, substrate, azimuth=0.0, theta=THETA, pitch=PITCH,
            orders=ORDERS):
    """Layer: thickness, host eps, line eps, line width, line centre,
    and optionally (extra eps_xx, eps_xy) for a uniform anisotropic film.
    Returns J and the reflected tangential fields of all orders."""
    t, f = np.radians(theta), np.radians(azimuth)
    n = np.arange(-orders, orders + 1)
    count = len(n)
    kx = np.sin(t) * np.sin(f) + n * WAVELENGTH / pitch
    ky = np.sin(t) * np.cos(f)
    one, kmat = np.eye(count), np.diag(kx)
    order_difference = n[:, None] - n[None, :]

    def uniform_admittance(eps):
        q = decaying_root(eps + 0j - kx**2 - ky**2)
        q_matrix = np.block([[-ky * kmat, kmat @ kmat - eps * one],
                             [(eps - ky**2) * one, ky * kmat]])
        return q_matrix / np.concatenate([q, q])[None, :]

    admittance = uniform_admittance(substrate)
    for layer in reversed(layers):
        thickness, host, line, width, centre = layer[:5]
        extra_xx, eps_xy = layer[5] if len(layer) > 5 else (0.0, 0.0)
        shape = (width / pitch * np.sinc(order_difference * width / pitch)
                 * np.exp(-2j * np.pi * order_difference * centre / pitch))
        eps_y = host * one + (line - host) * shape
        inverse_eps = one / host + (1 / line - 1 / host) * shape
        eps_x = np.linalg.inv(inverse_eps) + extra_xx * one
        inv_z = np.linalg.inv(eps_y)
        p_matrix = np.block([
            [ky * kmat @ inv_z, one - kmat @ inv_z @ kmat],
            [ky**2 * inv_z - one, -ky * inv_z @ kmat]])
        q_matrix = np.block([
            [-ky * kmat - eps_xy * one, kmat @ kmat - eps_y],
            [eps_x - ky**2 * one, ky * kmat + eps_xy * one]])
        operator = p_matrix @ q_matrix
        if line != host:
            squares, modes = np.linalg.eig(operator)
        elif extra_xx == 0 and eps_xy == 0:
            # isotropic film: polarisations are degenerate, any basis serves
            squares = np.tile(host + 0j - kx**2 - ky**2, 2)
            modes = np.eye(2 * count, dtype=complex)
        else:
            # uniform film: orders decouple into two-by-two problems
            squares = np.zeros(2 * count, dtype=complex)
            modes = np.zeros((2 * count, 2 * count), dtype=complex)
            for j in range(count):
                pair = [j, j + count]
                block = np.ix_(pair, pair)
                squares[pair], modes[block] = np.linalg.eig(operator[block])
        q = decaying_root(squares)
        magnetic = q_matrix @ modes / q[None, :]
        loaded = admittance @ modes
        back = np.linalg.solve(magnetic + loaded, magnetic - loaded)
        phase = np.exp(2j * np.pi * q * thickness / WAVELENGTH)
        back = phase[:, None] * back * phase[None, :]
        unit = np.eye(2 * count)
        electric_top = modes @ (unit + back)
        magnetic_top = magnetic @ (unit - back)
        admittance = np.linalg.solve(electric_top.T, magnetic_top.T).T
    s_axis = np.array([np.cos(f), -np.sin(f)])
    k_axis = np.array([np.sin(f), np.cos(f)])
    zero = [orders, orders + count]
    incident = np.zeros((2 * count, 2), dtype=complex)
    incident[zero, 0] = s_axis
    incident[zero, 1] = np.cos(t) * k_axis
    cover = uniform_admittance(1.0)
    field = np.linalg.solve(cover + admittance,
                            (cover - admittance) @ incident)
    jones = np.array([s_axis @ field[zero], k_axis @ field[zero] / np.cos(t)])
    return jones, field


def target(offset=0.0, foot=0.0, strain=(0.0, 0.0)):
    centre = MIRROR_X + offset
    return [(RESIST_TOP, 1.0, EPS_RESIST, RESIST_WIDTH, centre),
            (RESIST_FOOT, 1.0, EPS_RESIST, RESIST_WIDTH + foot,
             centre + foot / 2),
            (SPACER, EPS_OXIDE, EPS_OXIDE, 0.0, 0.0, strain),
            (DEPTH, EPS_OXIDE, EPS_SILICON, SILICON_WIDTH, MIRROR_X)]


def jones(offset=0.0, foot=0.0, strain=(0.0, 0.0), **optics):
    return reflect(target(offset, foot, strain), EPS_SILICON, **optics)[0]


def cross(offset=0.0, **options):
    return jones(offset, **options)[0, 1]


# Solver against the Airy formula for a uniform film at a general azimuth
film_jones = reflect([(150.0, EPS_RESIST, EPS_RESIST, 0.0, 0.0)],
                     EPS_SILICON, azimuth=25.0)[0]
eps_list = np.array([1.0, EPS_RESIST, EPS_SILICON], dtype=complex)
normal_k = np.sqrt(eps_list - np.sin(np.radians(THETA))**2)
round_trip = np.exp(4j * np.pi * normal_k[1] * 150.0 / WAVELENGTH)
airy = []
for y in (normal_k, eps_list / normal_k):
    r01, r12 = (y[0] - y[1]) / (y[0] + y[1]), (y[1] - y[2]) / (y[1] + y[2])
    airy.append((r01 + r12 * round_trip) / (1 + r01 * r12 * round_trip))
assert np.allclose(film_jones, np.diag(airy), atol=1e-9)

# Fine-pitch grating against a uniform film with averaged permittivities
mean_eps = (1 + EPS_RESIST) / 2
harmonic_eps = 2 / (1 + 1 / EPS_RESIST)
fine = reflect([(150.0, 1.0, EPS_RESIST, 3.0, 0.0)], EPS_SILICON,
               azimuth=30.0, pitch=6.0)[0]
averaged = reflect([(150.0, mean_eps, mean_eps, 0.0, 0.0,
                     (harmonic_eps - mean_eps, 0.0))], EPS_SILICON,
                   azimuth=30.0, pitch=6.0)[0]
assert abs(averaged[0, 1]) > 1e-3
assert np.allclose(fine, averaged, atol=1e-3)

# A lossless opaque substrate must return all power in the zero order
lossless = target(40.0)
lossless[3] = (DEPTH, EPS_OXIDE, 4.0, SILICON_WIDTH, MIRROR_X)
unitary = reflect(lossless, -10.0)[0]
assert abs(unitary[0, 1]) > 1e-4
assert np.allclose(unitary.conj().T @ unitary, np.eye(2), atol=1e-7)

# Main result, at several angles, and its failure for a broken mirror
symmetric = jones()
largest_zero = 0.0
for angle in (10.0, 30.0, 45.0, 65.0):
    matrix = jones(theta=angle)
    largest_zero = max(largest_zero, abs(matrix[0, 1]), abs(matrix[1, 0]))
assert largest_zero < 1e-9
shifted = jones(10.0)
assert abs(shifted[0, 1]) > 1e-5
half_pitch = cross(PITCH / 2)
assert abs(half_pitch) < 1e-9

# Reciprocity combined with the mirror plane normal to the lines
assert abs(shifted[1, 0] + shifted[0, 1]) < 1e-6 * abs(shifted[0, 1])

# Odd response and cubic leading departure from a straight line
opposite = jones(-10.0)
assert abs(shifted[0, 1] + opposite[0, 1]) < 1e-9
assert abs(shifted[1, 1] - opposite[1, 1]) < 1e-9
r2, r4, r8 = cross(2.0), cross(4.0), cross(8.0)
cubic_ratio = (r8 - 2 * r4) / (r4 - 2 * r2)
assert abs(cubic_ratio - 8) < 0.5

# Cross-polarisation of an offset target disappears at normal incidence
assert abs(cross(10.0, theta=0.0)) < 1e-9
small_angle_ratio = cross(10.0, theta=0.5) / cross(10.0, theta=0.25)
assert abs(small_angle_ratio - 2) < 0.06

# Mirror relation between opposite orders; first orders propagate here
wide_pitch = 1000.0
_, field = reflect(target(), EPS_SILICON, pitch=wide_pitch)
order = np.arange(-ORDERS, ORDERS + 1)
ex, ey = np.split(field[:, 1], 2)
mirror_phase = np.exp(4j * np.pi * order * MIRROR_X / wide_pitch)
assert np.allclose(ex[::-1], -ex * mirror_phase, atol=1e-8)
assert np.allclose(ey[::-1], ey * mirror_phase, atol=1e-8)
kx1, ky1 = WAVELENGTH / wide_pitch, np.sin(np.radians(THETA))
assert kx1**2 + ky1**2 < 1
first_s = (ky1 * ex[ORDERS + 1] - kx1 * ey[ORDERS + 1]) / np.hypot(kx1, ky1)
assert abs(first_s) > 1e-4

# Azimuth error and its first-order cancellation by a half-turn of the sample
assert abs(cross(10.0, azimuth=0.5) + cross(-10.0, azimuth=-0.5)) < 1e-9
assert abs(cross(10.0, azimuth=180.5) - cross(-10.0, azimuth=0.5)) < 1e-9


def half_turn(azimuth):
    return (cross(10.0, azimuth=azimuth)
            - cross(10.0, azimuth=180.0 + azimuth)) / 2


residual_half = half_turn(0.5) - shifted[0, 1]
residual_one = half_turn(1.0) - shifted[0, 1]
residual_ratio = residual_one / residual_half
assert abs(residual_ratio - 4) < 0.3

# Analyser projection against the difference formula
def analyser_difference(matrix, angle):
    a = np.radians(angle)
    plus = np.array([np.cos(a), np.sin(a)]) @ matrix[:, 1]
    minus = np.array([np.cos(a), -np.sin(a)]) @ matrix[:, 1]
    return abs(plus)**2 - abs(minus)**2


formula = (2 * np.sin(np.radians(40.0))
           * np.real(shifted[0, 1] * np.conj(shifted[1, 1])))
assert abs(analyser_difference(shifted, 20.0) - formula) < 1e-12
signal_plus = analyser_difference(shifted, 45.0)
signal_minus = analyser_difference(opposite, 45.0)
assert abs(signal_plus + signal_minus) < 1e-9

# Spacer axes along x and y preserve the zero; axes turned by 45 degrees
# in the xy plane do not
birefringence = 0.001
aligned = cross(strain=(2 * N_OXIDE * birefringence, 0.0))
tilted = cross(strain=(0.0, N_OXIDE * birefringence))
assert abs(aligned) < 1e-9 and abs(tilted) > 1e-7

# Numerical convergence of the offset signal
refined = cross(10.0, orders=25)
convergence = abs(refined / shifted[0, 1] - 1)
assert convergence < 0.02

# Neglected effects as equivalent offsets, from amplitude magnitudes only;
# the azimuth spread uses each ray's own s and p axes, so it leaves out the
# geometric mixing that a fixed polariser and analyser would add
sensitivity = abs(cross(1.0))
azimuth_error, azimuth_spread = 0.1, 1.0
foot_width, leakage = 2.0, 1e-5
azimuth_signal = cross(azimuth=azimuth_error)
foot_signal = cross(foot=foot_width)
nodes, weights = np.polynomial.legendre.leggauss(6)
spread_power = sum(w * abs(cross(azimuth=azimuth_spread * x))**2
                   for x, w in zip(nodes, weights)) / 2
leak_amplitude = np.sqrt(leakage) * abs(symmetric[1, 1])


def show(label, value, unit=""):
    if isinstance(value, (complex, np.complexfloating)):
        text = f"{value.real:.5g} {value.imag:+.5g}i"
    else:
        text = f"{value:.5g}"
    print(f"{label}: {text} {unit}".rstrip())


show("wavelength", WAVELENGTH, "nm")
show("incidence angle", THETA, "deg")
show("pitch", PITCH, "nm")
show("resist index", N_RESIST)
show("oxide index", N_OXIDE)
show("silicon index", N_SILICON)
show("resist height", RESIST_TOP + RESIST_FOOT, "nm")
show("resist line width", RESIST_WIDTH, "nm")
show("oxide spacer thickness", SPACER, "nm")
show("silicon line height", DEPTH, "nm")
show("silicon line width", SILICON_WIDTH, "nm")
show("Fourier orders kept on each side", ORDERS)
show("r_ss, zero offset", symmetric[0, 0])
show("r_pp, zero offset", symmetric[1, 1])
show("largest cross amplitude, zero offset, four angles", largest_zero)
for distance in (-10.0, 5.0, 10.0, 20.0, 150.0):
    show(f"r_sp at offset {distance:g} nm", cross(distance))
show("abs r_sp at half-pitch offset", abs(half_pitch))
show("r_ps at offset 10 nm", shifted[1, 0])
show("abs r_sp at offset 10 nm", abs(shifted[0, 1]))
show("cross-polarised reflectance at 10 nm", abs(shifted[0, 1])**2)
show("amplitude sensitivity at 1 nm", sensitivity, "per nm")
show("cubic departure ratio on doubling offset", cubic_ratio)
show("r_sp ratio, 0.5 deg to 0.25 deg incidence", small_angle_ratio)
show("analyser difference at +10 nm, alpha 45 deg", signal_plus)
show("analyser difference at -10 nm, alpha 45 deg", signal_minus)
show("wide pitch for first-order test", wide_pitch, "nm")
show("abs s field in order +1 for p input, wide pitch", abs(first_s))
show("relative change of r_sp with 25 orders", convergence)
show("assumed azimuth error", azimuth_error, "deg")
show("equivalent offset, azimuth error",
     abs(azimuth_signal) / sensitivity, "nm")
show("half-turn residual ratio, 1 deg to 0.5 deg", residual_ratio)
show("half-turn residual at 0.5 deg",
     abs(residual_half) / sensitivity, "nm")
show("assumed azimuth half-spread", azimuth_spread, "deg")
show("equivalent offset, rms azimuth spread",
     np.sqrt(spread_power) / sensitivity, "nm")
show("assumed one-sided foot width", foot_width, "nm")
show("assumed foot height", RESIST_FOOT, "nm")
show("equivalent offset, resist foot", abs(foot_signal) / sensitivity, "nm")
show("assumed spacer birefringence", birefringence)
show("abs r_sp, birefringence axes along x and y", abs(aligned))
show("equivalent offset, axes tilted 45 deg",
     abs(tilted) / sensitivity, "nm")
show("assumed analyser leakage in intensity", leakage)
show("equivalent offset, analyser leakage",
     leak_amplitude / sensitivity, "nm")
print("tests ok")
```

Printed output:

```
wavelength: 633 nm
incidence angle: 45 deg
pitch: 600 nm
resist index: 1.6
oxide index: 1.46
silicon index: 3.9 +0.02i
resist height: 150 nm
resist line width: 280 nm
oxide spacer thickness: 100 nm
silicon line height: 100 nm
silicon line width: 300 nm
Fourier orders kept on each side: 15
r_ss, zero offset: -0.49048 -0.020634i
r_pp, zero offset: -0.37638 -0.011894i
largest cross amplitude, zero offset, four angles: 4.2741e-14
r_sp at offset -10 nm: -0.0075083 -0.0047744i
r_sp at offset 5 nm: 0.0037506 +0.0023892i
r_sp at offset 10 nm: 0.0075083 +0.0047744i
r_sp at offset 20 nm: 0.015072 +0.0095167i
r_sp at offset 150 nm: 0.11195 +0.046854i
abs r_sp at half-pitch offset: 1.2906e-14
r_ps at offset 10 nm: -0.0075083 -0.0047744i
abs r_sp at offset 10 nm: 0.0088977
cross-polarised reflectance at 10 nm: 7.9169e-05
amplitude sensitivity at 1 nm: 0.00088926 per nm
cubic departure ratio on doubling offset: 7.9807 -0.016287i
r_sp ratio, 0.5 deg to 0.25 deg incidence: 1.9992 -0.0012556i
analyser difference at +10 nm, alpha 45 deg: -0.0057601
analyser difference at -10 nm, alpha 45 deg: 0.0057601
wide pitch for first-order test: 1000 nm
abs s field in order +1 for p input, wide pitch: 0.24554
relative change of r_sp with 25 orders: 0.0003804
assumed azimuth error: 0.1 deg
equivalent offset, azimuth error: 0.41664 nm
half-turn residual ratio, 1 deg to 0.5 deg: 3.9953 +0.011995i
half-turn residual at 0.5 deg: 0.0090033 nm
assumed azimuth half-spread: 1 deg
equivalent offset, rms azimuth spread: 2.3956 nm
assumed one-sided foot width: 2 nm
assumed foot height: 30 nm
equivalent offset, resist foot: 0.53474 nm
assumed spacer birefringence: 0.001
abs r_sp, birefringence axes along x and y: 4.3003e-14
equivalent offset, axes tilted 45 deg: 0.39028 nm
assumed analyser leakage in intensity: 1e-05
equivalent offset, analyser leakage: 1.3391 nm
tests ok
```
